# Apparent activation energy of oxide growth at fixed thickness: verification in Python

```python
"""Apparent activation energy of linear-parabolic oxide growth.

Result under test: at fixed oxide thickness x and fixed oxidant pressure,
    E_app = -d ln(R)/d(beta) = w_L*E_L + w_B*E_B,   beta = 1/(kB*T),
where R = dx/dt, L and B are the linear and parabolic rate constants with
energies E_L and E_B, and w_L, w_B are the shares of the interface resistance
1/L and the diffusion resistance 2x/B in their sum.
Microscopic symbols: s = C*/N (dissolved oxidant per oxidant needed to form
the same volume of oxide), D = B/(2s) diffusivity, k = L/s reaction velocity.
Units: nm, h, eV, K unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

KB = const.k / const.e                  # eV/K

# Rough typical values for steam oxidation of (100) silicon
T0 = 1273.0
B0, L0 = 3.0e5, 750.0                   # nm^2/h, nm/h at T0
E_B, E_L = 0.8, 2.0
X0 = 300.0
S0 = 7e-4                               # rough dissolved fraction at T0
E_S = -0.2                              # trial solution enthalpy


def beta_of(temperature):
    return 1.0 / (KB * temperature)


BETA0 = beta_of(T0)


def B_const(beta):
    return B0 * np.exp(-E_B * (beta - BETA0))


def L_const(beta):
    return L0 * np.exp(-E_L * (beta - BETA0))


def rate(x, beta):
    return 1.0 / (1.0 / L_const(beta) + 2.0 * x / B_const(beta))


def weight_L(x, beta):
    a_length = B_const(beta) / L_const(beta)
    return a_length / (a_length + 2.0 * x)


def energy_formula(x, beta):
    w = weight_L(x, beta)
    return w * E_L + (1.0 - w) * E_B


def log_slope(function, beta, step=1e-3):
    """Minus the derivative of ln(function) with respect to beta."""
    return -(np.log(function(beta + step))
             - np.log(function(beta - step))) / (2.0 * step)


def transient_rate(x_end, beta, s_factor=1.0, cells=20):
    """Growth rate at x_end from the full diffusion equation.

    The oxide starts saturated at x_end/3; concentration is in units of C*.
    The position is scaled by the moving thickness, and thickness serves as
    the running variable. The interface balance includes the oxidant left
    dissolved in newly formed oxide.
    """
    s = s_factor * S0 * np.exp(-E_S * (beta - BETA0))
    diffusivity = B_const(beta) / (2.0 * s)
    reaction = L_const(beta) / s
    dxi = 1.0 / cells
    xi = np.arange(1, cells) * dxi

    def interface_concentration(x, c):
        g = diffusivity / (2.0 * x * dxi)
        supply = g * (4.0 * c[-1] - c[-2])
        b = 3.0 * g + reaction
        return 2.0 * supply / (b + np.sqrt(b * b
                                           + 4.0 * reaction * s * supply))

    def derivative(x, c):
        c_i = interface_concentration(x, c)
        velocity = reaction * s * c_i
        full = np.concatenate(([1.0], c, [c_i]))
        second = (full[2:] - 2.0 * full[1:-1] + full[:-2]) / dxi**2
        first = (full[2:] - full[:-2]) / (2.0 * dxi)
        dcdt = (diffusivity / x**2 * second
                + xi * velocity / x * first)
        return dcdt / velocity

    sol = solve_ivp(derivative, (x_end / 3.0, x_end), np.ones(cells - 1),
                    method="Radau", rtol=1e-8, atol=1e-10)
    assert sol.success
    return reaction * s * interface_concentration(x_end, sol.y[:, -1])


# ---- main example --------------------------------------------------------
r_int, r_dif = 1.0 / L0, 2.0 * X0 / B0
w_l = weight_L(X0, BETA0)
w_b = 1.0 - w_l
R0 = rate(X0, BETA0)
E_app = energy_formula(X0, BETA0)
print(f"Temperature: {T0:.0f} K; kB*T = {KB*T0:.4f} eV")
print(f"B = {B0:.3g} nm^2/h; L = {L0:.0f} nm/h; A = {B0/L0:.0f} nm")
print(f"E_B = {E_B:.2f} eV; E_L = {E_L:.2f} eV; x = {X0:.0f} nm")
print(f"Interface resistance 1/L = {r_int:.6f} h/nm")
print(f"Diffusion resistance 2x/B = {r_dif:.6f} h/nm")
print(f"Weights: w_L = {w_l:.3f}, w_B = {w_b:.3f}")
print(f"Growth rate = {R0:.1f} nm/h; E_app = {E_app:.3f} eV")

# ---- full transient diffusion against the weighted average ---------------
print("Thickness table at this T: x, w_L, E_app formula, E_app transient")
for x in (30.0, 100.0, 200.0, 300.0, 1000.0):
    e_formula = energy_formula(x, BETA0)
    e_transient = log_slope(lambda b: transient_rate(x, b), BETA0, 0.05)
    # allowance: stored oxidant (order s) and the finite step in beta
    assert abs(e_transient - e_formula) < 1e-3
    print(f"  {x:6.0f} nm  {weight_L(x, BETA0):.3f}  "
          f"{e_formula:.4f} eV  {e_transient:.4f} eV")

E_k, E_D = E_L - E_S, E_B - E_S
bare_average = w_l * E_k + w_b * E_D
e_full = log_slope(lambda b: transient_rate(X0, b), BETA0, 0.05)
assert abs(e_full - (bare_average + E_S)) < 1e-3
assert abs(e_full - bare_average) > 0.1
print(f"Trial solution enthalpy = {E_S:.2f} eV; "
      f"E_k = {E_k:.2f} eV, E_D = {E_D:.2f} eV")
print(f"Average of bare E_k and E_D = {bare_average:.3f} eV")

deviation = transient_rate(X0, BETA0) / R0 - 1.0
deviation_100 = transient_rate(X0, BETA0, s_factor=100.0) / R0 - 1.0
assert abs(deviation) < 1e-3
assert 80.0 < deviation_100 / deviation < 120.0
print(f"Dissolved fraction s = {S0:.1e}")
print(f"Rate error of quasi-steady profile: {100*deviation:.4f} %")
print(f"Same with s 100 times larger: {100*deviation_100:.2f} %")

# ---- curvature and temperature dependence --------------------------------
h = 0.01
second_difference = (np.log(rate(X0, BETA0 + h)) - 2 * np.log(R0)
                     + np.log(rate(X0, BETA0 - h))) / h**2
curvature = w_l * w_b * (E_L - E_B)**2
assert abs(-second_difference - curvature) < 1e-4
print(f"dE_app/dbeta = {curvature:.4f} eV^2")
print("Temperature table at x = 300 nm: T, rate, w_L, E_app"
      if X0 == 300.0 else "Temperature table: T, rate, w_L, E_app")
for T in (1273.0, 1323.0, 1373.0, 1423.0):
    b = beta_of(T)
    assert abs(log_slope(lambda q: rate(X0, q), b)
               - energy_formula(X0, b)) < 1e-6
    print(f"  {T:.0f} K  {rate(X0, b):.1f} nm/h  "
          f"{weight_L(X0, b):.3f}  {energy_formula(X0, b):.3f} eV")

T_hot = 1423.0
b_hot = beta_of(T_hot)
chord = np.log(rate(X0, b_hot) / R0) / (BETA0 - b_hot)
mean_energy = quad(lambda q: energy_formula(X0, q),
                   b_hot, BETA0)[0] / (BETA0 - b_hot)
assert abs(chord - mean_energy) < 1e-9
print(f"Slope between {T0:.0f} K and {T_hot:.0f} K = {chord:.3f} eV")

per_kelvin = rate(X0, beta_of(T0 + 0.5)) / rate(X0, beta_of(T0 - 0.5)) - 1
assert abs(per_kelvin - E_app / (KB * T0**2)) < 1e-4
print(f"Rate change per kelvin = {100*per_kelvin:.2f} %/K")

# ---- other experimental protocols, starting from bare silicon ------------
def time_to_thickness(beta):
    return quad(lambda x: 1.0 / rate(x, beta), 0.0, X0)[0]


t0 = time_to_thickness(BETA0)


def thickness_at_t0(beta):
    sol = solve_ivp(lambda t, y: [rate(y[0], beta)], (0.0, t0), [0.0],
                    rtol=1e-10, atol=1e-9)
    return sol.y[0, -1]


numerator = E_L / L0 + X0 * E_B / B0
E_time = numerator / (1.0 / L0 + X0 / B0)
E_thick = numerator / (1.0 / L0 + 2.0 * X0 / B0)
E_rate_t = E_app - w_b * E_thick
# an activated time grows with beta, hence the sign
assert abs(-log_slope(time_to_thickness, BETA0, 0.01) - E_time) < 1e-4
assert abs(log_slope(thickness_at_t0, BETA0, 0.01) - E_thick) < 1e-4
assert abs(log_slope(lambda b: rate(thickness_at_t0(b), b),
                     BETA0, 0.01) - E_rate_t) < 1e-4
print(f"Time from bare silicon to x = {t0:.3f} h")
print(f"Energy of time to reach x = {E_time:.3f} eV")
print(f"Energy of thickness at fixed time = {E_thick:.3f} eV")
print(f"Energy of rate at fixed time = {E_rate_t:.3f} eV")

# ---- sizes of neglected effects ------------------------------------------
# Gas film: rough diffusivity and film thickness; two H2O per SiO2 unit.
D_gas, film, density, molar_mass = 2.0, 1.0, 2.2, 60.08   # cm^2/s, cm, g/cm3
N_oxidant = 2.0 * density / molar_mass * const.N_A        # cm^-3


def gas_resistance(beta):
    T = 1.0 / (KB * beta)
    gas_density = const.atm / (const.k * T) * 1e-6        # cm^-3
    diffusivity = D_gas * (T / T0)**1.75
    speed_cm_s = diffusivity * gas_density / (film * N_oxidant)
    return 1.0 / (speed_cm_s * 1e7 * 3600.0)              # h/nm


r_gas = gas_resistance(BETA0)
w_gas = r_gas / (r_int + r_dif + r_gas)
shift_formula = w_gas * (0.75 * KB * T0 - E_app)
with_gas = log_slope(
    lambda b: 1.0 / (1.0 / rate(X0, b) + gas_resistance(b)), BETA0)
shift_gas = with_gas - log_slope(lambda b: rate(X0, b), BETA0)
assert abs(shift_gas - shift_formula) < 0.01 * abs(shift_formula)
print(f"Gas film: D = {D_gas:.1f} cm^2/s, thickness = {film:.1f} cm")
print(f"Gas-film weight = {w_gas:.1e}; energy shift = {shift_gas:.1e} eV")

power_shift = log_slope(lambda b: rate(X0, b) / b, BETA0) - E_app
assert abs(power_shift - KB * T0) < 1e-5
print(f"Shift per power of T in both prefactors = {power_shift:.3f} eV")

factor_111 = 1.7                          # rough ratio of L, (111) to (100)
E_111 = log_slope(lambda b: 1.0 / (1.0 / (factor_111 * L_const(b))
                                   + 2.0 * X0 / B_const(b)), BETA0)
print(f"(111) silicon, L times {factor_111:.1f}: E_app = {E_111:.3f} eV")

T_break, E_B_low, T_low = 1223.0, 1.2, 1173.0    # rough low-T behaviour
b_break, b_low = beta_of(T_break), beta_of(T_low)


def rate_low(beta):
    B_low = B_const(b_break) * np.exp(-E_B_low * (beta - b_break))
    return 1.0 / (1.0 / L_const(beta) + 2.0 * X0 / B_low)


E_plain = energy_formula(X0, b_low)
E_broken = log_slope(rate_low, b_low)
assert E_broken > E_plain
print(f"Below {T_break:.0f} K, E_B rises to about {E_B_low:.1f} eV (rough)")
print(f"E_app at {T_low:.0f} K: {E_plain:.3f} eV without the rise, "
      f"{E_broken:.3f} eV with it")

print("all assertions hold")
```

Printed output:

```
Temperature: 1273 K; kB*T = 0.1097 eV
B = 3e+05 nm^2/h; L = 750 nm/h; A = 400 nm
E_B = 0.80 eV; E_L = 2.00 eV; x = 300 nm
Interface resistance 1/L = 0.001333 h/nm
Diffusion resistance 2x/B = 0.002000 h/nm
Weights: w_L = 0.400, w_B = 0.600
Growth rate = 300.0 nm/h; E_app = 1.280 eV
Thickness table at this T: x, w_L, E_app formula, E_app transient
      30 nm  0.870  1.8435 eV  1.8434 eV
     100 nm  0.667  1.6000 eV  1.5999 eV
     200 nm  0.500  1.4000 eV  1.4000 eV
     300 nm  0.400  1.2800 eV  1.2800 eV
    1000 nm  0.167  1.0000 eV  1.0001 eV
Trial solution enthalpy = -0.20 eV; E_k = 2.20 eV, E_D = 1.00 eV
Average of bare E_k and E_D = 1.480 eV
Dissolved fraction s = 7.0e-04
Rate error of quasi-steady profile: -0.0218 %
Same with s 100 times larger: -2.11 %
dE_app/dbeta = 0.3456 eV^2
Temperature table at x = 300 nm: T, rate, w_L, E_app
  1273 K  300.0 nm/h  0.400  1.280 eV
  1323 K  457.1 nm/h  0.306  1.167 eV
  1373 K  653.9 nm/h  0.231  1.077 eV
  1423 K  891.0 nm/h  0.174  1.009 eV
Slope between 1273 K and 1423 K = 1.133 eV
Rate change per kelvin = 0.92 %/K
Time from bare silicon to x = 0.700 h
Energy of time to reach x = 1.486 eV
Energy of thickness at fixed time = 1.040 eV
Energy of rate at fixed time = 0.656 eV
Gas film: D = 2.0 cm^2/s, thickness = 1.0 cm
Gas-film weight = 3.2e-05; energy shift = -3.8e-05 eV
Shift per power of T in both prefactors = 0.110 eV
(111) silicon, L times 1.7: E_app = 1.138 eV
Below 1223 K, E_B rises to about 1.2 eV (rough)
E_app at 1173 K: 1.555 eV without the rise, 1.672 eV with it
all assertions hold
```
